# Two identical photons: ranks 0 and 2, circular versus linear light: a program that tests the result

```python
# RESULT UNDER TEST
# Absorption of two equal-frequency photons of common unit polarization e:
#   W = [ N0 |R0|^2 + N2 |R2|^2 / 5 ] / (2 Li + 1),
#   N0 = |e.e|^2 / 3,  N2 = 1 - |e.e|^2 / 3,  no rank 1.
# Hence, with spin couplings neglected, S->S vanishes for circular light;
# pure rank 2 has circular/linear = 3/2.
# W: squared two-photon amplitude, averaged over initial and summed over final M.
# R0, R2: reduced matrix elements of the rank-0 and rank-2 two-photon operator.
# Amplitude tensor T_ij = sum_k D_i|k><k|D_j / (E_k - E_initial - photon energy).
# Hydrogen is nonrelativistic with a fixed nucleus; atomic units inside,
# SI values at output.
import numpy as np
from math import factorial, gamma, sqrt, pi
from scipy import constants as const
from scipy.linalg import eigh, solve_banded
from scipy.special import eval_genlaguerre, lpmv, roots_laguerre
from sympy.physics.wigner import wigner_3j, wigner_6j, clebsch_gordan

# ---------- angular integrals of the unit vector by quadrature ----------
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(10)
phi_nodes = 2 * pi * np.arange(16) / 16
COS, PHI = np.meshgrid(cos_nodes, phi_nodes, indexing="ij")
SPHERE_W = np.outer(cos_weights, np.full(16, 2 * pi / 16))
SIN = np.sqrt(1 - COS**2)
UNIT = np.array([SIN * np.cos(PHI), SIN * np.sin(PHI), COS])


def harmonic(l, m):
    k = abs(m)
    norm = sqrt((2*l + 1) / (4*pi) * factorial(l - k) / factorial(l + k))
    y = norm * lpmv(k, l, COS) * np.exp(1j * k * PHI)
    return y if m >= 0 else (-1)**k * y.conj()


def angular(l_left, l_right):
    left = np.array([harmonic(l_left, m) for m in range(-l_left, l_left + 1)])
    right = np.array([harmonic(l_right, m)
                      for m in range(-l_right, l_right + 1)])
    return np.einsum("axy,ixy,bxy,xy->iab", left.conj(), UNIT, right, SPHERE_W)


# ---------- hydrogen radial states in an orthonormal Laguerre basis ----------
DECAY, BASIS = 0.5, 30
X, XW = roots_laguerre(60)
R = X / (2 * DECAY)
RW = XW / (2 * DECAY)


def radial_states(l):
    a = 2*l + 2
    values, slopes = [], []
    for n in range(BASIS):
        norm = sqrt((2*DECAY)**(a + 1) * factorial(n) / gamma(n + a + 1))
        lag = eval_genlaguerre(n, a, X)
        dlag = -eval_genlaguerre(n - 1, a + 1, X) if n > 0 else 0 * X
        p = norm * R**(l + 1) * lag
        dp = norm * ((l + 1) * R**l * lag + R**(l + 1) * 2 * DECAY * dlag)
        values.append(p)
        slopes.append(dp - DECAY * p)
    values, slopes = np.array(values), np.array(slopes)
    potential = l * (l + 1) / (2 * R**2) - 1 / R
    h = 0.5 * (slopes * RW) @ slopes.T + (values * RW * potential) @ values.T
    energies, vectors = eigh(h)
    return energies, vectors.T @ values


STATES = {l: radial_states(l) for l in range(3)}
for n, l in [(1, 0), (2, 0), (3, 0), (2, 1), (3, 1), (3, 2)]:
    assert abs(STATES[l][0][n - l - 1] + 0.5 / n**2) < 1e-8


def transition(ni, li, nf, lf):
    ei, ui = STATES[li][0][ni - li - 1], STATES[li][1][ni - li - 1]
    ef, uf = STATES[lf][0][nf - lf - 1], STATES[lf][1][nf - lf - 1]
    photon = (ef - ei) / 2
    tensor, sums = 0, {}
    for lk in range(3):
        if abs(lk - li) != 1 or abs(lk - lf) != 1:
            continue
        ek, uk = STATES[lk]
        first, second = uk @ (RW * R * ui), uk @ (RW * R * uf)
        sums[lk] = np.sum(first * second / (ek - ei - photon))
        tensor = tensor + sums[lk] * np.einsum(
            "ifk,jkm->ijfm", angular(lf, lk), angular(lk, li))
    return tensor, sums, photon


def strength(tensor, e1, e2=None):
    # equal-frequency amplitude, averaged over the two absorption orders
    e2 = e1 if e2 is None else e2
    amp = 0.5 * (np.einsum("ijfm,i,j->fm", tensor, e1, e2)
                 + np.einsum("ijfm,i,j->fm", tensor, e2, e1))
    return np.sum(abs(amp)**2) / tensor.shape[3]


def reduced_c(l1, l2):
    return ((-1)**l1 * sqrt((2*l1 + 1) * (2*l2 + 1))
            * float(wigner_3j(l1, 1, l2, 0, 0, 0)))


def reduced_two_photon(rank, li, lf, sums):
    total = sum(float(wigner_6j(1, 1, rank, li, lf, lk))
                * reduced_c(lf, lk) * reduced_c(lk, li) * s
                for lk, s in sums.items())
    return (-1)**(rank + li + lf) * sqrt(2*rank + 1) * total


LINEAR = np.array([0, 0, 1], complex)
CIRCULAR = -np.array([1, 1j, 0]) / sqrt(2)
rng = np.random.default_rng(4)
RANDOM = rng.normal(size=3) + 1j * rng.normal(size=3)
RANDOM /= np.linalg.norm(RANDOM)


# ---------- rank content of e e from Clebsch-Gordan coupling ----------
def rank_norms(e):
    sph = {1: -(e[0] + 1j*e[1]) / sqrt(2), 0: e[2],
           -1: (e[0] - 1j*e[1]) / sqrt(2)}
    norms = []
    for rank in range(3):
        total = 0.0
        for q in range(-rank, rank + 1):
            comp = sum(float(clebsch_gordan(1, 1, rank, a, q - a, q))
                       * sph[a] * sph[q - a]
                       for a in sph if q - a in sph)
            total += abs(comp)**2
        norms.append(total)
    return norms


for e in (LINEAR, CIRCULAR, RANDOM):
    dot2 = abs(e @ e)**2
    assert np.allclose(rank_norms(e), [dot2/3, 0, 1 - dot2/3], atol=1e-12)

# ---------- explicit magnetic sums against the 6j formula ----------
CASES = {"1s-2s": (1, 0, 2, 0), "1s-3s": (1, 0, 3, 0),
         "1s-3d": (1, 0, 3, 2), "2p-3p": (2, 1, 3, 1)}
DATA = {}
for name, (ni, li, nf, lf) in CASES.items():
    tensor, sums, photon = transition(ni, li, nf, lf)
    a0 = reduced_two_photon(0, li, lf, sums)**2 if li == lf else 0.0
    a2 = (reduced_two_photon(2, li, lf, sums)**2 / 5
          if abs(li - lf) <= 2 <= li + lf else 0.0)
    for e in (LINEAR, CIRCULAR, RANDOM):
        dot2 = abs(e @ e)**2
        formula = (dot2/3 * a0 + (1 - dot2/3) * a2) / (2*li + 1)
        direct = strength(tensor, e)
        assert abs(direct - formula) < 1e-9 * (a0 + a2)
    DATA[name] = dict(T=tensor, sums=sums, photon=photon, a0=a0, a2=a2,
                      lin=strength(tensor, LINEAR),
                      circ=strength(tensor, CIRCULAR))

assert DATA["1s-2s"]["circ"] < 1e-20 * DATA["1s-2s"]["lin"]
ratio_sd = DATA["1s-3d"]["circ"] / DATA["1s-3d"]["lin"]
assert abs(ratio_sd - 1.5) < 1e-10
pp = DATA["2p-3p"]
ratio_pp = pp["circ"] / pp["lin"]
assert abs(ratio_pp - 3*pp["a2"] / (pp["a0"] + 2*pp["a2"])) < 1e-9
assert ratio_pp < 1.5

# ---------- radial sums against a finite-difference solution ----------
step = 0.01
grid = step * np.arange(1, 7001)
u1s = 2 * grid * np.exp(-grid)
finals = {"1s-2s": grid * (1 - grid/2) * np.exp(-grid/2),
          "1s-3d": grid**3 * np.exp(-grid/3)}
for name, uf in finals.items():
    uf = uf / sqrt(step * np.sum(uf**2))
    nf = CASES[name][2]
    middle = (-0.5 - 0.5/nf**2) / 2
    bands = np.zeros((3, grid.size))
    bands[0, 1:] = bands[2, :-1] = -0.5 / step**2
    bands[1] = 1/step**2 + 1/grid**2 - 1/grid - middle
    response = solve_banded((1, 1), bands, grid * u1s)
    on_grid = step * np.sum(uf * grid * response)
    assert abs(abs(on_grid / DATA[name]["sums"][1]) - 1) < 1e-3

# ---------- elliptical light: e = x cos(chi) + i y sin(chi) ----------
ELLIPSE = []
for degrees in (0, 15, 30, 45):
    chi = np.radians(degrees)
    e = np.array([np.cos(chi), 1j*np.sin(chi), 0])
    ss = strength(DATA["1s-2s"]["T"], e) / DATA["1s-2s"]["lin"]
    sd = strength(DATA["1s-3d"]["T"], e) / DATA["1s-3d"]["lin"]
    assert abs(ss - np.cos(2*chi)**2) < 1e-10
    assert abs(sd - (3 - np.cos(2*chi)**2)/2) < 1e-10
    ELLIPSE.append((degrees, ss, sd))

# ---------- opposed beams of equal helicity, one photon from each ----------
turned = np.diag([-1, 1, -1]) @ CIRCULAR
opposed = strength(DATA["1s-2s"]["T"], CIRCULAR, turned) / DATA["1s-2s"]["lin"]
assert abs(opposed - 1) < 1e-10

# ---------- rank 1 with spin-orbit split P levels, J=1/2 to J=1/2 ----------
raising = np.zeros((3, 3))
raising[1, 0] = raising[2, 1] = sqrt(2)
L = [(raising + raising.T)/2, (raising - raising.T)/2j, np.diag([-1., 0, 1])]
spin_up = np.array([[0, 0], [1, 0]])
S = [(spin_up + spin_up.T)/2, (spin_up - spin_up.T)/2j, np.diag([-.5, .5])]
h_p = 1.3 * np.eye(6) + 0.1 * sum(np.kron(a, b) for a, b in zip(L, S))
up = np.array([np.kron(m, np.eye(2)) for m in angular(1, 0)])


def spin_tensor(photon):
    green = np.linalg.inv(h_p - photon * np.eye(6))
    return np.einsum("iak,kl,jlb->ijab", up.conj().transpose(0, 2, 1),
                     green, up)


crossed_equal = np.linalg.norm(spin_tensor(.5)[1, 0] + spin_tensor(.5)[0, 1])
crossed_unequal = np.linalg.norm(spin_tensor(.4)[1, 0]
                                 + spin_tensor(.6)[0, 1])
spin_circ = strength(spin_tensor(.5), CIRCULAR)
spin_lin = strength(spin_tensor(.5), LINEAR)
assert crossed_equal < 1e-12 and crossed_unequal > 1e-3
assert spin_circ < 1e-24 and spin_lin > 1e-3

# ---------- time-dependent Schroedinger equation, ten-state model ----------
# order: S (1), P (3), upper S (1), D (5); energies in units of the S-D gap
levels = np.array([0.] + [1.3]*3 + [1.]*6)
dip = np.zeros((3, 10, 10), complex)
dip[:, 1:4, 0:1] = angular(1, 0)
dip[:, 1:4, 4:5] = angular(1, 0)
dip[:, 1:4, 5:10] = angular(1, 2)
dip = dip + dip.conj().transpose(0, 2, 1)
FIELD, OMEGA, PERIODS, SLICES = 0.005, 0.5, 1000, 400
dt = 2*pi / OMEGA / SLICES


def final_populations(e):
    period = np.eye(10, dtype=complex)
    for k in range(SLICES):
        vector = FIELD * np.real(e * np.exp(-1j * OMEGA * (k + .5) * dt))
        h = np.diag(levels) - np.einsum("i,iab->ab", vector, dip)
        val, vec = np.linalg.eigh(h)
        period = (vec * np.exp(-1j * val * dt)) @ vec.conj().T @ period
    amp = np.linalg.matrix_power(period, PERIODS)[:, 0]
    return abs(amp[4])**2, np.sum(abs(amp[5:])**2)


s_lin, d_lin = final_populations(LINEAR)
s_circ, d_circ = final_populations(CIRCULAR)
duration = PERIODS * SLICES * dt
t_d = np.einsum("ifk,jkm->ijfm", angular(2, 1), angular(1, 0)) / (1.3 - OMEGA)
t_s = np.einsum("ifk,jkm->ijfm", angular(0, 1), angular(1, 0)) / (1.3 - OMEGA)
scale = (FIELD**2 / 4 * duration)**2
assert abs(d_lin / (scale * strength(t_d, LINEAR)) - 1) < 0.01
assert abs(d_circ / (scale * strength(t_d, CIRCULAR)) - 1) < 0.01
assert abs(s_lin / (scale * strength(t_s, LINEAR)) - 1) < 0.01
assert s_circ < 1e-5 * s_lin
assert abs(d_circ / d_lin - 1.5) < 0.02

# ---------- SI numbers ----------
hartree = const.value("Hartree energy")
bohr = const.value("Bohr radius")
INTENSITY = 1e10
field_si = sqrt(2 * INTENSITY / (const.epsilon_0 * const.c))
unit_si = (const.e * bohr)**2 / hartree
to_hz = INTENSITY * unit_si / (2 * const.epsilon_0 * const.c * const.h)

print("Rank norms N0, N1, N2 of e e (dimensionless)")
print("  linear  :", " ".join(f"{v:.6f}" for v in rank_norms(LINEAR)))
print("  circular:", " ".join(f"{v:.6f}" for v in rank_norms(CIRCULAR)))
print(f"Intensity: {INTENSITY:.3e} W/m^2")
print(f"Field amplitude E0: {field_si:.4e} V/m")
print(f"Amplitude unit e^2 a0^2/Eh: {unit_si:.5e} C^2 m^2/J")
print("Hydrogen amplitudes in e^2 a0^2/Eh; couplings |V_eff|/h in Hz")
for name in ("1s-2s", "1s-3s", "1s-3d"):
    d = DATA[name]
    wavelength = const.h * const.c / (d["photon"] * hartree) * 1e9
    lin, circ = sqrt(d["lin"]), sqrt(d["circ"])
    if circ < 1e-10 * lin:
        circ = 0.0  # rounding noise, bounded by this comparison
    print(f"{name}: photon wavelength {wavelength:.3f} nm")
    print(f"  |radial sum| {abs(d['sums'][1]):.5f} e^2 a0^2/Eh")
    print(f"  amplitude linear {lin:.5f}, circular {circ:.5f} e^2 a0^2/Eh")
    print(f"  coupling linear {lin*to_hz:.5e}, circular {circ*to_hz:.5e} Hz")
print(f"1s-3d rate ratio circular/linear: {ratio_sd:.6f}")
n3_lin = DATA["1s-3s"]["lin"] + DATA["1s-3d"]["lin"]
n3_circ = DATA["1s-3s"]["circ"] + DATA["1s-3d"]["circ"]
print(f"1s to n=3, line-integrated rate ratio: {n3_circ/n3_lin:.5f}")
print(f"2p-3p: A0 {pp['a0']:.4f}, A2 {pp['a2']:.4f} (e^2 a0^2/Eh)^2")
print(f"2p-3p rate ratio circular/linear: {ratio_pp:.5f}")
print("Elliptical light, rates relative to linear: chi, S-S, S-D")
for degrees, ss, sd in ELLIPSE:
    print(f"  {degrees:2d} deg  {ss:.5f}  {sd:.5f}")
print(f"Opposed equal helicities, S-S |e1.e2|^2: {opposed:.6f}")
print("Spin-orbit model, crossed linear photons, J=1/2 to 1/2 (model units)")
print(f"  amplitude norm, equal frequencies below 1e-12: {crossed_equal<1e-12}")
print(f"  amplitude norm, unequal frequencies: {crossed_unequal:.5f}")
print("Time propagation of the ten-state model, final populations")
print(f"  linear  : upper S {s_lin:.4e}, D {d_lin:.4e}")
print(f"  circular: upper S {s_circ:.1e}, D {d_circ:.4e}")
print(f"  D ratio circular/linear: {d_circ/d_lin:.4f}")
print("finished without a failed check")
```

Printed output:

```
Rank norms N0, N1, N2 of e e (dimensionless)
  linear  : 0.333333 0.000000 0.666667
  circular: 0.000000 0.000000 1.000000
Intensity: 1.000e+10 W/m^2
Field amplitude E0: 2.7449e+06 V/m
Amplitude unit e^2 a0^2/Eh: 1.64878e-41 C^2 m^2/J
Hydrogen amplitudes in e^2 a0^2/Eh; couplings |V_eff|/h in Hz
1s-2s: photon wavelength 243.005 nm
  |radial sum| 23.56097 e^2 a0^2/Eh
  amplitude linear 7.85366, circular 0.00000 e^2 a0^2/Eh
  coupling linear 3.68111e+05, circular 0.00000e+00 Hz
1s-3s: photon wavelength 205.035 nm
  |radial sum| 6.42185 e^2 a0^2/Eh
  amplitude linear 2.14062, circular 0.00000 e^2 a0^2/Eh
  coupling linear 1.00333e+05, circular 0.00000e+00 Hz
1s-3d: photon wavelength 205.035 nm
  |radial sum| 19.73209 e^2 a0^2/Eh
  amplitude linear 5.88297, circular 7.20514 e^2 a0^2/Eh
  coupling linear 2.75742e+05, circular 3.37714e+05 Hz
1s-3d rate ratio circular/linear: 1.500000
1s to n=3, line-integrated rate ratio: 1.32462
2p-3p: A0 426933.7988, A2 577.7807 (e^2 a0^2/Eh)^2
2p-3p rate ratio circular/linear: 0.00405
Elliptical light, rates relative to linear: chi, S-S, S-D
   0 deg  1.00000  1.00000
  15 deg  0.75000  1.12500
  30 deg  0.25000  1.37500
  45 deg  0.00000  1.50000
Opposed equal helicities, S-S |e1.e2|^2: 1.000000
Spin-orbit model, crossed linear photons, J=1/2 to 1/2 (model units)
  amplitude norm, equal frequencies below 1e-12: True
  amplitude norm, unequal frequencies: 0.02136
Time propagation of the ten-state model, final populations
  linear  : upper S 1.0654e-03, D 8.5228e-04
  circular: upper S 2.5e-12, D 1.2845e-03
  D ratio circular/linear: 1.5071
finished without a failed check
```
